**Erginsoy's neutral-donor limit for GaN**

The program evaluates \(\mu=e/(20a\hbar N)\), where \(a\) is the donor Bohr radius and \(N\) the neutral-donor density, and finds 3226 cm²/Vs for a mass of 0.2 electron masses, relative permittivity 8.9 and \(N=10^{17}\) cm⁻³. It computes static-exchange phase shifts for a hydrogen-like donor and asserts that the s-wave coefficient \(C=k\sigma/a\) lies within 25% of 20 at four values of \(ka\) from 0.2 to 0.5, and falls below 10 at \(ka=0.02\). The s-wave phase shifts without polarization are compared with energy levels in a hard-wall sphere; the largest mismatch is 0.0006 rad. Further assertions compare Born scattering rates and phonon mobilities with closed formulas, carrier densities with Fermi–Dirac neutrality, and optical-phonon absorption with a golden-rule integral. With \(10^{16}\) cm⁻³ acceptors and rough phonon parameters, the combined mobility at 50 K comes out at about 1260 cm²/Vs. This value treats the charged centres in the Born approximation, which is unreliable at the typical \(ka\approx0.43\) and overstates their scattering; exact partial waves for the same screened potentials give a combined mobility of about 1650 cm²/Vs. At 300 K most donors are ionized, and the optical-phonon estimate is about 2600 cm²/Vs. The polarization correction depends on a chosen cutoff and is a model estimate.

## Numerical check

```python
"""Neutral-donor (Erginsoy) mobility: mu = e / (20 a hbar N).
a: donor Bohr radius, N: neutral donor density, hbar: reduced Planck constant.
The factor 20 is tested against static-exchange scattering from hydrogen.
In the scattering part, lengths are in a and energies in donor hartrees.
C = k * cross section / a, so Erginsoy's approximation is C = 20.
The other scattering mechanisms are sized for GaN at 50 K; SI units there.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

# Hydrogen-like target on a uniform radial grid
points, wall = 500, 18.0
h = wall / (points + 1)
r = h * np.arange(1, points + 1)
P = 2 * r * np.exp(-r)
PP = np.outer(P, P)
small, large = np.minimum.outer(r, r), np.maximum.outer(r, r)
static = -(1 + 1 / r) * np.exp(-2 * r)
kinetic = (np.diag(np.full(points, 1 / h**2))
           - np.diag(np.full(points - 1, 0.5 / h**2), 1)
           - np.diag(np.full(points - 1, 0.5 / h**2), -1))

# Static dipole polarizability from the first-order radial equation
response = np.linalg.solve(kinetic + np.diag(1 / r**2 - 1 / r + 0.5), r * P)
polarizability = 2 / 3 * h * np.sum(r * P * response)
assert abs(polarizability - 4.5) < 0.02
cutoff = 2.0
polar_potential = (-polarizability / (2 * r**4)
                   * (1 - np.exp(-(r / cutoff)**6)))


def phase_shift(k, l, spin, polarized=False):
    """Phase shift modulo pi; spin = +1 singlet, -1 triplet."""
    x = k * r
    if l == 0:
        regular, irregular = np.sin(x), np.cos(x)
    else:
        regular = np.sin(x) / x - np.cos(x)
        irregular = np.cos(x) / x + np.sin(x)
    kernel = spin * PP * small**l / large**(l + 1) / (2 * l + 1)
    if l == 0 and spin == 1:
        kernel = kernel + PP * (-0.5 - k**2 / 2)
    local = static + (polar_potential if polarized else 0)
    W = h * kernel + np.diag(local)
    product = np.outer(regular, irregular)
    green = np.triu(product) + np.triu(product, 1).T
    u = np.linalg.solve(np.eye(points) + 2 * h / k * green @ W, regular)
    return np.arctan(-2 * h / k * regular @ (W @ u))


# Independent road: quantized levels in a hard-wall sphere
singlet_H = kinetic + np.diag(static) + h * PP * (-0.5 + 1 / large)
triplet_H = kinetic + np.diag(static) - h * PP / large
singlet_E = eigh(singlet_H, np.eye(points) + h * PP, eigvals_only=True)
triplet_E = eigh(triplet_H, eigvals_only=True)
assert abs(triplet_E[0] + 0.5) < 2e-3
box_error = 0.0
levels_tested = 0
for spin, energies in ((1, singlet_E), (-1, triplet_E)):
    wave_numbers = np.sqrt(2 * energies[energies > 0])
    for k in wave_numbers[(wave_numbers > 0.15) & (wave_numbers < 0.9)]:
        error = abs(np.sin(k * wall + phase_shift(k, 0, spin)))
        box_error = max(box_error, error)
        levels_tested += 1
assert levels_tested >= 6
assert box_error < 0.01  # both discretizations have errors of order h**2


def coefficients(k, polarized=False):
    """Return C for the s wave alone and for momentum transfer with p wave."""
    s_only, transport = 0.0, 0.0
    for spin, weight in ((1, 0.25), (-1, 0.75)):
        d0 = phase_shift(k, 0, spin, polarized)
        d1 = phase_shift(k, 1, spin, polarized)
        s_only += weight * np.sin(d0)**2
        transport += weight * (np.sin(d0 - d1)**2 + 2 * np.sin(d1)**2)
    return 4 * np.pi / k * s_only, 4 * np.pi / k * transport


k_table = np.array([0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6,
                    0.7, 0.8, 0.9, 1.0, 1.1, 1.25])
plain = np.array([coefficients(k) for k in k_table])
polarized = np.array([coefficients(k, True) for k in k_table])
assert np.all(abs(plain[2:6, 0] / 20 - 1) < 0.25)
C_slow = np.pi / 0.02 * (np.sin(phase_shift(0.02, 0, 1))**2
                         + 3 * np.sin(phase_shift(0.02, 0, -1))**2)
assert C_slow < 10

# GaN example; phonon and compensation parameters are rough typical values
mass_ratio, kappa, kappa_inf = 0.2, 8.9, 5.35
N0, NA = 1e23, 1e22
T, T_warm = 50.0, 300.0
K2, D, elastic = 0.03, 9 * sc.e, 4e11
optical_energy = 0.092 * sc.e
m, eps = mass_ratio * sc.m_e, kappa * sc.epsilon_0
a = 4 * np.pi * eps * sc.hbar**2 / (m * sc.e**2)
binding = sc.hbar**2 / (2 * m * a**2)
mu_limit = sc.e / (20 * a * sc.hbar * N0)
tau = m * mu_limit / sc.e
assert abs(mu_limit * 1e4 / 3200 - 1) < 0.02

x = np.linspace(0.02, 12, 600)  # kinetic energy divided by kB*T
thermal_weight = x**1.5 * np.exp(-x)


def wave_number(temperature):
    return np.sqrt(2 * m * x * sc.k * temperature) / sc.hbar


def mobility(rate):
    mean_time = np.sum(thermal_weight / rate) / np.sum(thermal_weight)
    return sc.e / m * mean_time


for temperature in (20.0, 80.0):
    q = wave_number(temperature)
    speed = np.sqrt(2 * x * sc.k * temperature / m)
    assert abs(mobility(N0 * speed * 20 * a / q) / mu_limit - 1) < 1e-8

# Donor ionization, checked by Fermi-Dirac charge neutrality


def band_density(temperature):
    return 2 * (m * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5


def mass_action(temperature):
    return (band_density(temperature) / 2
            * np.exp(-binding / (sc.k * temperature)))


g = mass_action(T)
n = (-NA + np.sqrt(NA**2 + 4 * g * N0)) / 2
ND = N0 + NA + n
gw = mass_action(T_warm)
bw = NA + gw
n_warm = (-bw + np.sqrt(bw**2 + 4 * gw * (ND - NA))) / 2
N0_warm = ND - NA - n_warm


def fermi_density(eta, temperature):
    # y = t**2 removes the square-root endpoint
    value = quad(lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)), 0, 8)[0]
    return band_density(temperature) * 2 / np.sqrt(np.pi) * value


for temperature, expected in ((T, n), (T_warm, n_warm)):
    def charge(eta):
        occupied = 2 * np.exp(eta + binding / (sc.k * temperature))
        return (fermi_density(eta, temperature) + NA
                - ND / (1 + occupied)) / ND
    eta = brentq(charge, -40, 5)
    # Boltzmann carriers are used in the simple mass-action formula
    assert abs(fermi_density(eta, temperature) / expected - 1) < 0.03

# Elastic Born scattering from potential fluctuation spectra
k_thermal = wave_number(T)
cosine, angle_weight = np.polynomial.legendre.leggauss(200)
q2 = 2 * k_thermal[:, None]**2 * (1 - cosine)
N_ion = 2 * NA + n
screen_density = n + N0 * (NA + n) / ND
screen2 = sc.e**2 * screen_density / (eps * sc.k * T)


def born_rate(spectrum):
    angular = (spectrum * (1 - cosine)) @ angle_weight
    return m * k_thermal / (2 * np.pi * sc.hbar**3) * angular


ion_rate = born_rate(N_ion * (sc.e**2 / (eps * (q2 + screen2)))**2)
piezo_rate = born_rate(sc.e**2 * K2 * sc.k * T / (eps * q2))
deform_rate = born_rate(np.full_like(q2, D**2 * sc.k * T / elastic))
b = 4 * k_thermal**2 / screen2
ion_sigma = (2 * np.pi / (a**2 * k_thermal**4)
             * (np.log1p(b) - b / (1 + b)))
ion_closed = N_ion * sc.hbar * k_thermal / m * ion_sigma
assert np.max(abs(ion_rate / ion_closed - 1)) < 1e-6
piezo_closed = (16 * np.sqrt(2 * np.pi) * sc.hbar**2 * eps
                / (3 * sc.e * K2 * m**1.5 * np.sqrt(sc.k * T)))
deform_closed = (2 * np.sqrt(2 * np.pi) * sc.e * sc.hbar**4 * elastic
                 / (3 * m**2.5 * (sc.k * T)**1.5 * D**2))
# Tolerance covers the finite thermal energy interval
assert abs(mobility(piezo_rate) / piezo_closed - 1) < 3e-3
assert abs(mobility(deform_rate) / deform_closed - 1) < 3e-3

neutral_rate = np.full_like(x, 1 / tau)
rate_unit = N0 * sc.hbar * a / m
computed_rate = rate_unit * CubicSpline(k_table, plain[:, 1])(k_thermal * a)
s_rate = rate_unit * CubicSpline(k_table, plain[:, 0])(k_thermal * a)
polar_rate = rate_unit * CubicSpline(
    k_table, polarized[:, 1])(k_thermal * a)
assert min(computed_rate.min(), s_rate.min(), polar_rate.min()) > 0
total_mu = mobility(neutral_rate + ion_rate + piezo_rate + deform_rate)

# Slow-electron absorption of a polar optical phonon
omega = optical_energy / sc.hbar
delta = 1 / kappa_inf - 1 / kappa
alpha_F = (sc.e**2 * delta / (4 * np.pi * sc.epsilon_0 * sc.hbar)
           * np.sqrt(m / (2 * optical_energy)))


def optical_rate(temperature):
    occupation = 1 / np.expm1(optical_energy / (sc.k * temperature))
    return 2 * alpha_F * omega * occupation


k_jump = np.sqrt(2 * m * omega / sc.hbar)
k_start = 0.02 * k_jump
k_end = np.hypot(k_start, k_jump)
transfer2 = k_start**2 + k_end**2 - 2 * k_start * k_end * cosine
phonons = 1 / np.expm1(optical_energy / (sc.k * T_warm))
coupling = sc.e**2 * optical_energy * delta * phonons / (2 * sc.epsilon_0)
golden_rate = (m * k_end / (2 * np.pi * sc.hbar**3)
               * np.sum(angle_weight * coupling / transfer2))
assert abs(golden_rate / optical_rate(T_warm) - 1) < 0.01


def show(label, value, unit="", style=".4g"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("Effective mass", mass_ratio, "electron masses")
show("Relative permittivity", kappa)
show("Neutral donor density", N0 / 1e6, "cm^-3")
show("Donor Bohr radius", a * 1e9, "nm")
show("Donor binding energy", binding / sc.e * 1e3, "meV")
show("Erginsoy relaxation time", tau * 1e12, "ps")
show("Erginsoy mobility limit", mu_limit * 1e4, "cm2/Vs", ".1f")
show("Dilution N^(1/3) a", N0**(1 / 3) * a)
show("T where 3kT/2 corresponds to ka=0.5",
     binding * 0.25 / (1.5 * sc.k), "K")
show("ka at energy 3kT/2 and 50 K", np.sqrt(1.5 * sc.k * T / binding))
show("Largest box phase mismatch", box_error, "rad")
show("Triplet box 1s energy", triplet_E[0], "donor hartree", ".6f")
show("Donor polarizability", polarizability, "a^3")
show("Polarization cutoff", cutoff, "a")
show("s-wave C at ka=0.02", C_slow)
print("ka; C s wave; C s+p; C s+p with polarization (dimensionless)")
for k, bare, pol in zip(k_table[:9], plain, polarized):
    print(f"{k:.2f}; {bare[0]:.2f}; {bare[1]:.2f}; {pol[1]:.2f}")
show("Example temperature", T, "K")
show("Acceptor density", NA / 1e6, "cm^-3")
show("Total donor density", ND / 1e6, "cm^-3")
show("Free electrons at 50 K", n / 1e6, "cm^-3")
show("Charged centres at 50 K", N_ion / 1e6, "cm^-3")
show("Screening length at 50 K", 1e9 / np.sqrt(screen2), "nm")
show("Neutral mobility, computed s wave", mobility(s_rate) * 1e4, "cm2/Vs")
show("Neutral mobility, computed s+p",
     mobility(computed_rate) * 1e4, "cm2/Vs")
show("Neutral mobility, s+p+polarization",
     mobility(polar_rate) * 1e4, "cm2/Vs")
show("Ionized-centre mobility", mobility(ion_rate) * 1e4, "cm2/Vs")
show("Piezoelectric coupling K squared", K2)
show("Piezoelectric mobility", mobility(piezo_rate) * 1e4, "cm2/Vs")
show("Deformation potential", D / sc.e, "eV")
show("Elastic constant", elastic / 1e9, "GPa")
show("Deformation mobility", mobility(deform_rate) * 1e4, "cm2/Vs")
show("Combined mobility at 50 K", total_mu * 1e4, "cm2/Vs")
show("Optical phonon energy", optical_energy / sc.e * 1e3, "meV")
show("High-frequency permittivity", kappa_inf)
show("Froehlich coupling", alpha_F)
show("Optical-phonon mobility at 50 K",
     sc.e / (m * optical_rate(T)) * 1e4, "cm2/Vs")
show("Warm temperature", T_warm, "K")
show("Free electrons at 300 K", n_warm / 1e6, "cm^-3")
show("Neutral donors at 300 K", N0_warm / 1e6, "cm^-3")
show("Erginsoy extrapolation at 300 K",
     mu_limit * N0 / N0_warm * 1e4, "cm2/Vs")
show("Optical-phonon mobility at 300 K",
     sc.e / (m * optical_rate(T_warm)) * 1e4, "cm2/Vs")
print("every check passed")
```

It prints:

```
Effective mass: 0.2 electron masses
Relative permittivity: 8.9
Neutral donor density: 1e+17 cm^-3
Donor Bohr radius: 2.355 nm
Donor binding energy: 34.35 meV
Erginsoy relaxation time: 0.3668 ps
Erginsoy mobility limit: 3225.8 cm2/Vs
Dilution N^(1/3) a: 0.1093
T where 3kT/2 corresponds to ka=0.5: 66.44 K
ka at energy 3kT/2 and 50 K: 0.4337
Largest box phase mismatch: 0.0005824 rad
Triplet box 1s energy: -0.499892 donor hartree
Donor polarizability: 4.5 a^3
Polarization cutoff: 2 a
s-wave C at ka=0.02: 5.099
ka; C s wave; C s+p; C s+p with polarization (dimensionless)
0.05; 11.93; 11.94; 7.23
0.10; 19.54; 19.60; 13.48
0.20; 23.73; 24.31; 21.75
0.30; 22.87; 24.65; 26.31
0.40; 21.12; 24.24; 28.97
0.50; 19.16; 23.00; 28.89
0.60; 17.11; 20.82; 26.18
0.70; 15.10; 18.06; 22.30
0.80; 13.20; 15.23; 18.46
Example temperature: 50 K
Acceptor density: 1e+16 cm^-3
Total donor density: 1.103e+17 cm^-3
Free electrons at 50 K: 2.566e+14 cm^-3
Charged centres at 50 K: 2.026e+16 cm^-3
Screening length at 50 K: 14.89 nm
Neutral mobility, computed s wave: 3633 cm2/Vs
Neutral mobility, computed s+p: 3118 cm2/Vs
Neutral mobility, s+p+polarization: 2597 cm2/Vs
Ionized-centre mobility: 3177 cm2/Vs
Piezoelectric coupling K squared: 0.03
Piezoelectric mobility: 1.193e+04 cm2/Vs
Deformation potential: 9 eV
Elastic constant: 400 GPa
Deformation mobility: 2.479e+05 cm2/Vs
Combined mobility at 50 K: 1255 cm2/Vs
Optical phonon energy: 92 meV
High-frequency permittivity: 5.35
Froehlich coupling: 0.4055
Optical-phonon mobility at 50 K: 1.455e+11 cm2/Vs
Warm temperature: 300 K
Free electrons at 300 K: 7.746e+16 cm^-3
Neutral donors at 300 K: 2.28e+16 cm^-3
Erginsoy extrapolation at 300 K: 1.415e+04 cm2/Vs
Optical-phonon mobility at 300 K: 2647 cm2/Vs
every check passed
```
